# Axial ratio of strontium titanate with rigid, rotated octahedra: a program that tests the result

```python
"""Axial ratio of strontium titanate with rigid, corner-sharing octahedra.

Result under test: if regular TiO6 octahedra (Ti-O length d) turn by phi
about the c axis, the pseudocubic edges are a = 2 d cos(phi) and c = 2 d,
so c/a = 1/cos(phi), which is 1 + phi^2/2 + 5 phi^4/24 + ... in radians.
If the axial bond is (1+s) times the in-plane bond, c/a = (1+s)/cos(phi).
"""
from itertools import combinations, product

import numpy as np
import sympy as sp
from scipy.optimize import least_squares

CELLS = list(product((0, 1), repeat=3))


def rotation(angle):
    co, si = np.cos(angle), np.sin(angle)
    return np.array([[co, -si, 0.0], [si, co, 0.0], [0.0, 0.0, 1.0]])


def solve_network(phi, layer_sign, axial=1.0):
    """Match all shared corners; only the first octahedron's angle is given.

    Lengths are in units of the in-plane bond. Returns edges and angles.
    """
    arms = np.diag([1.0, 1.0, axial])

    def mismatch(unknowns):
        edges = unknowns[:3]
        angles = np.concatenate(([phi], unknowns[3:]))
        gaps = []
        for i, cell in enumerate(CELLS):
            for axis in range(3):
                other = list(cell)
                other[axis] = (other[axis] + 1) % 2
                j = CELLS.index(tuple(other))
                step = np.zeros(3)
                step[axis] = edges[axis]
                corner_here = rotation(angles[i]) @ arms[axis]
                corner_there = step - rotation(angles[j]) @ arms[axis]
                gaps.append(corner_here - corner_there)
        return np.concatenate(gaps)

    # First layer starts unrotated; second starts with a chosen sense.
    start_angles = [0.7 * phi * layer_sign * (-1) ** (nx + ny) * nz
                    for nx, ny, nz in CELLS[1:]]
    fit = least_squares(mismatch, np.array([2.0, 2.0, 2.0] + start_angles),
                        method="lm", xtol=1e-15, ftol=1e-15, gtol=1e-15)
    assert np.max(np.abs(fit.fun)) < 1e-9
    return fit.x[:3], np.concatenate(([phi], fit.x[3:]))


def oxygen_geometry(a, c, phi):
    """Place ions from bond centres and sideways shifts; return distances.

    Gives six Ti-O lengths per Ti, twelve O-O edge lengths per Ti,
    and the Ti-O-Ti angle in degrees of one in-plane bond.
    """
    edge = np.array([a, a, c])
    box = 2 * edge
    shift = 0.5 * a * np.tan(phi)
    titanium = np.array(CELLS) * edge
    oxygen = []
    for cell, site in zip(CELLS, titanium):
        sense = (-1) ** sum(cell)
        oxygen.append(site + [a / 2, sense * shift, 0])
        oxygen.append(site + [-sense * shift, a / 2, 0])
        oxygen.append(site + [0, 0, c / 2])
    oxygen = np.array(oxygen)
    bonds, sides = [], []
    for site in titanium:
        vectors = oxygen - site
        vectors -= box * np.round(vectors / box)
        nearest = vectors[np.argsort(np.linalg.norm(vectors, axis=1))[:6]]
        bonds.append(np.sort(np.linalg.norm(nearest, axis=1)))
        pairs = sorted(np.linalg.norm(p - q)
                       for p, q in combinations(nearest, 2))
        sides.append(pairs[:12])
    to_left = titanium[0] - oxygen[0]
    to_right = titanium[0] + [a, 0, 0] - oxygen[0]
    cosine = to_left @ to_right / (np.linalg.norm(to_left)
                                   * np.linalg.norm(to_right))
    return np.array(bonds), np.array(sides), np.degrees(np.arccos(cosine))


# Corner matching decides the edges and the rotation pattern within each
# layer; the relative sense of the two layers is free and set by the start.
phi_deg = 2.1
phi = np.radians(phi_deg)
network_ratio = {}
for angle in (phi, np.radians(10.0)):
    for sense in (1, -1):
        edges, angles = solve_network(angle, sense)
        assert abs(edges[0] - 2 * np.cos(angle)) < 1e-8
        assert abs(edges[1] - edges[0]) < 1e-8
        assert abs(edges[2] - 2) < 1e-8
        expected = [angle * (-1) ** (nx + ny) * (sense if nz else 1)
                    for nx, ny, nz in CELLS]
        assert np.max(np.abs(angles - expected)) < 1e-6
        assert abs(np.prod(edges) / 8 - np.cos(angle) ** 2) < 1e-8
        if angle == phi:
            network_ratio[sense] = edges[2] / edges[0]

# A deformed octahedron changes the ratio by its own bond ratio.
stretch = 1e-4
for trial in (stretch, 0.02):
    edges, _ = solve_network(phi, -1, axial=1 + trial)
    assert abs(edges[2] / edges[0] - (1 + trial) / np.cos(phi)) < 1e-8
    if trial == stretch:
        stretched_excess = edges[2] / edges[0] - 1

# Small-angle series.
x = sp.symbols("x")
series = sp.series(1 / sp.cos(x), x, 0, 6).removeO()
assert sp.expand(series - (1 + x**2 / 2 + sp.Rational(5, 24) * x**4)) == 0

# Worked example, lengths in nm.
cubic_edge = 0.3905
bond = cubic_edge / 2
a = 2 * bond * np.cos(phi)
c = 2 * bond
ratio = c / a
excess = ratio - 1
bonds, sides, bridge_angle = oxygen_geometry(a, c, phi)
assert np.max(np.abs(bonds - bond)) < 1e-12
assert np.max(np.abs(sides - np.sqrt(2) * bond)) < 1e-12
assert abs(bridge_angle - (180 - 2 * phi_deg)) < 1e-6
assert 0.00065 < excess < 0.00075

# Keeping c equal to a would make the octahedra irregular.
wrong_bonds, _, _ = oxygen_geometry(cubic_edge, cubic_edge, phi)
bond_spread = wrong_bonds.max() - wrong_bonds.min()
assert bond_spread > 1e-4
assert np.all(np.sum(wrong_bonds > bond + 1e-5, axis=1) == 4)

# Effects left out of the rigid model.
angle_error_deg = 0.1
excess_high = 1 / np.cos(np.radians(phi_deg + angle_error_deg)) - 1
excess_low = 1 / np.cos(np.radians(phi_deg - angle_error_deg)) - 1
transition_K = 105.0


def mean_field_angle(temperature):
    return phi * np.sqrt(max(0.0, 1 - temperature / transition_K))


# Film matched to silicon (001): isotropic Hooke law, free top surface.
silicon_edge = 0.543
poisson = 0.24
in_plane = silicon_edge / np.sqrt(2) / cubic_edge - 1
compliance = (1 + poisson) * np.eye(3) - poisson * np.ones((3, 3))
unit_strain = compliance @ np.array([1.0, 1.0, 0.0])
normal = in_plane * unit_strain[2] / unit_strain[0]
assert abs(normal + 2 * poisson / (1 - poisson) * in_plane) < 1e-12
film_excess = (1 + normal) / (1 + in_plane) - 1

print(f"rotation angle: {phi_deg:.1f} degrees = {phi:.6f} rad")
print(f"cosine of rotation angle: {np.cos(phi):.8f}")
print(f"unrotated cubic edge (rough input): {cubic_edge:.4f} nm")
print(f"Ti-O bond length d: {bond:.5f} nm")
print(f"pseudocubic edge a: {a:.6f} nm")
print(f"pseudocubic edge c: {c:.6f} nm")
print(f"difference c - a: {(c - a) * 1e3:.4f} pm")
print(f"true cell edge sqrt(2) a: {np.sqrt(2) * a:.6f} nm")
print(f"true cell edge 2 c: {2 * c:.6f} nm")
print(f"axial ratio c/a from formula: {ratio:.8f}")
print(f"c/a from network, layers in same sense: {network_ratio[1]:.8f}")
print(f"c/a from network, layers opposite: {network_ratio[-1]:.8f}")
print(f"excess c/a - 1: {100 * excess:.5f} percent")
print(f"series term phi^2/2: {100 * phi**2 / 2:.5f} percent")
print(f"series term 5 phi^4/24: {100 * 5 * phi**4 / 24:.6f} percent")
print(f"volume change: {100 * (np.cos(phi)**2 - 1):.4f} percent")
print(f"sideways oxygen shift: {a / 2 * np.tan(phi) * 1e3:.3f} pm")
print(f"in-plane Ti-O-Ti angle: {bridge_angle:.2f} degrees")
print(f"bond spread if c = a were kept: {bond_spread * 1e3:.4f} pm")
print(f"assumed axial bond stretch s: {100 * stretch:.3f} percent")
print(f"axial bond change for that s: {bond * stretch * 1e3:.4f} pm")
print(f"excess with that stretch: {100 * stretched_excess:.5f} percent")
print("relative change of excess by stretch: "
      f"{100 * (stretched_excess / excess - 1):.1f} percent")
print(f"assumed angle error: {angle_error_deg:.1f} degrees")
print(f"excess at lower angle: {100 * excess_low:.5f} percent")
print(f"excess at upper angle: {100 * excess_high:.5f} percent")
print(f"transition temperature (rough input): {transition_K:.0f} K")
for temperature in (77.0, 300.0):
    warm = mean_field_angle(temperature)
    print(f"mean-field angle at {temperature:.0f} K: "
          f"{np.degrees(warm):.2f} degrees, excess "
          f"{100 * (1 / np.cos(warm) - 1):.4f} percent")
print(f"silicon cubic edge (rough input): {silicon_edge:.3f} nm")
print(f"Poisson ratio (rough input): {poisson:.2f}")
print(f"matched film in-plane strain: {100 * in_plane:.2f} percent")
print(f"matched film normal strain: {100 * normal:.2f} percent")
print(f"matched film c/a - 1 from strain: {100 * film_excess:.2f} percent")
print(f"film strain effect / rotation effect: {film_excess / excess:.0f}")
print("checks complete")
```

It prints:

```
rotation angle: 2.1 degrees = 0.036652 rad
cosine of rotation angle: 0.99932839
unrotated cubic edge (rough input): 0.3905 nm
Ti-O bond length d: 0.19525 nm
pseudocubic edge a: 0.390238 nm
pseudocubic edge c: 0.390500 nm
difference c - a: 0.2623 pm
true cell edge sqrt(2) a: 0.551880 nm
true cell edge 2 c: 0.781000 nm
axial ratio c/a from formula: 1.00067206
c/a from network, layers in same sense: 1.00067206
c/a from network, layers opposite: 1.00067206
excess c/a - 1: 0.06721 percent
series term phi^2/2: 0.06717 percent
series term 5 phi^4/24: 0.000038 percent
volume change: -0.1343 percent
sideways oxygen shift: 7.155 pm
in-plane Ti-O-Ti angle: 175.80 degrees
bond spread if c = a were kept: 0.1312 pm
assumed axial bond stretch s: 0.010 percent
axial bond change for that s: 0.0195 pm
excess with that stretch: 0.07721 percent
relative change of excess by stretch: 14.9 percent
assumed angle error: 0.1 degrees
excess at lower angle: 0.06095 percent
excess at upper angle: 0.07376 percent
transition temperature (rough input): 105 K
mean-field angle at 77 K: 1.08 degrees, excess 0.0179 percent
mean-field angle at 300 K: 0.00 degrees, excess 0.0000 percent
silicon cubic edge (rough input): 0.543 nm
Poisson ratio (rough input): 0.24
matched film in-plane strain: -1.68 percent
matched film normal strain: 1.06 percent
matched film c/a - 1 from strain: 2.78 percent
film strain effect / rotation effect: 41
checks complete
```
